Band offsets of strained Si/Ge and InAs/GaAs from model-solid theory

**Question**

I am trying to use Van de Walle's model-solid theory for the band offsets of Si/Ge and InAs/GaAs, with either member of each pair as the (001) substrate and the other as a thin coherent layer. I know the ingredients: an average valence level, a hydrostatic shift, the spin-orbit splitting and a shear splitting. I don't trust the way I put them together.

Please take the following numbers as assumed model inputs, not as reference data. Here a is the lattice constant, C11 and C12 are elastic constants, E_av is the average valence level, Δ the spin-orbit splitting, a_v the hydrostatic and b the shear deformation potential.

Si: a = 0.543 nm, C11 = 166 GPa, C12 = 64 GPa, E_av = −7.03 eV, Δ = 0.04 eV, a_v = 2.5 eV, b = −2.4 eV

Ge: a = 0.565 nm, C11 = 129 GPa, C12 = 48 GPa, E_av = −6.35 eV, Δ = 0.30 eV, a_v = 1.2 eV, b = −2.6 eV

GaAs: a = 0.565 nm, C11 = 119 GPa, C12 = 54 GPa, E_av = −6.92 eV, Δ = 0.34 eV, a_v = 1.2 eV, b = −1.9 eV

InAs: a = 0.606 nm, C11 = 83 GPa, C12 = 45 GPa, E_av = −6.67 eV, Δ = 0.38 eV, a_v = 1.0 eV, b = −1.6 eV

For the III-V pair I also have the direct gaps, 1.52 eV (GaAs) and 0.42 eV (InAs), and the hydrostatic potentials of the Γ conduction edge, a_c = −7.2 eV and −5.1 eV.

For a layer under tension I placed the top valence state at Δ/3 + D/2 above the average level, where D is the shear energy. This gives a valence offset of 0.47 eV for Si on Ge. For GaAs on InAs it gives −0.09 eV, so the holes would sit in GaAs, whereas for InAs on GaAs they sit in InAs. Is that a sign error? And am I counting the spin-orbit energy twice, given that E_av is already an average over the valence bands?

**Answer**

The change of sign is not an error, and the spin-orbit energy is not counted twice. The fault is the expression Δ/3 + D/2, which holds only when the shear energy is small compared with Δ. To see this, build the valence edge one contribution at a time.

**What is being compared**

The model solid is a superposition of neutral atoms. This construction gives its average electrostatic potential a definite value, so the bands of different solids can be placed on one energy scale. Only differences on that scale have meaning. The approximation is that no further dipole forms at the real interface.

I define every offset as Ge minus Si, or InAs minus GaAs:

ΔE_v = E_v(Ge) − E_v(Si), or E_v(InAs) − E_v(GaAs).

A positive ΔE_v puts the holes in Ge or InAs. The results are bulk band edges at the zone centre; confinement energies in a thin layer come on top of them. I also assume that the layer stays coherent, which this theory cannot decide.

**Step 1: the strain**

The layer takes over the in-plane lattice constant a_s of the thick, unstrained substrate. Its two in-plane strains are therefore

e = a_s/a − 1.

Call the strain along the growth direction z p. For a cubic crystal strained along its axes, the elastic energy density is

U = ½C11(2e² + p²) + C12(e² + 2ep).

The surface is free to move along z, so p minimises U at fixed e:

dU/dp = C11 p + 2C12 e = 0,

p = −2(C12/C11)e.

The second derivative is C11 > 0, so this is a minimum. A layer compressed in the plane expands along z, and the reverse.

**Step 2: the hydrostatic shift**

The relative volume change is

(1 + e)²(1 + p) − 1 = 2e + p + e² + 2ep + e²p.

To first order this is the trace of the strain, 2e + p. With the convention a_v = dE_av/d ln V, the average level moves by

δE_av = a_v(2e + p).

A positive a_v means that expansion raises the level. This must be the potential of the valence level itself on the common scale. The potential of the gap, a_c − a_v, would not tell you how the level moves relative to the other material.

**Step 3: spin-orbit and shear together**

The valence edge is built from three p-like orbitals, each with two spin directions. Take L (with L = 1) and S (with S = ½) in units of ħ. In this six-state space

H = (2Δ/3) L·S − 3b Σ_i (L_i² − 2/3) ε_ii,

with ε_xx = ε_yy = e and ε_zz = p.

Look first at the strain term. In the orbital p_z, L_x² = L_y² = 1 and L_z² = 0, so its energy is

−3b[2e/3 − 2p/3] = 2b(p − e) ≡ D.

In p_x, L_x² = 0 and L_y² = L_z² = 1, which gives

−3b[−2e/3 + e/3 + p/3] = −b(p − e) = −D/2,

and p_y gives the same. Since b < 0, in-plane compression (p > e) means D < 0, and in-plane tension means D > 0.

For the spin-orbit term, use L·S = ½[J(J+1) − 2 − 3/4]. This is ½ for J = 3/2 and −1 for J = 1/2. The energies are Δ/3 for four states and −2Δ/3 for two: a splitting Δ with zero mean.

With both terms present J is no longer conserved, but J_z still is. Label the states by L_z and the spin direction, and write

L·S = L_z S_z + ½(L₊S₋ + L₋S₊).

The state |+1,↑⟩ is the only one with J_z = 3/2, so it cannot mix. Its energy is

v2 = Δ/3 − D/2.

There are two states with J_z = 1/2. The state |0,↑⟩ is p_z-like, with L_z S_z = 0 and diagonal energy D. The state |+1,↓⟩ has L_z S_z = −½ and diagonal energy −Δ/3 − D/2. Since L₊|0⟩ = √2|+1⟩, the coupling between them is (2Δ/3)(√2/2) = √2Δ/3. The trace T and determinant Q of this 2×2 block are

T = −Δ/3 + D/2,

Q = −ΔD/3 − D²/2 − 2Δ²/9.

Its eigenvalues are T/2 ± ½√(T² − 4Q). Under the root,

T² − 4Q = (Δ²/9 − ΔD/3 + D²/4) + (4ΔD/3 + 2D² + 8Δ²/9)
= Δ² + ΔD + 9D²/4.

Hence

v1 = −Δ/6 + D/4 + ½√(Δ² + ΔD + 9D²/4),

and v3 is the same expression with a minus sign before the root. Time reversal gives the same energies for negative J_z, so each level is a doublet.

This settles the double counting. Because v1 + v3 = T,

v1 + v2 + v3 = (−Δ/3 + D/2) + (Δ/3 − D/2) = 0.

E_av is the mean of the three doublets. Spin-orbit coupling and shear spread the doublets about that mean without moving it.

**Step 4: which state is on top?**

The root v3 lies below v1, so the choice is between v1 and v2. They are equal if

√(Δ² + ΔD + 9D²/4) = Δ − 3D/2.

Squaring gives

Δ² + ΔD + 9D²/4 = Δ² − 3ΔD + 9D²/4,

hence 4ΔD = 0. For Δ > 0 the levels meet only at D = 0. Near that point v1 − v2 ≈ D (from the expansion below), and with no other crossing the order cannot change again. So v2, with |J_z| = 3/2, is on top under in-plane compression, and v1, with |J_z| = 1/2, is on top under in-plane tension.

The valence edge is therefore

E_v = E_av + a_v(2e + p) + max(v1, v2).

For the unstrained substrate this reduces to E_av + Δ/3.

**Where Δ/3 + D/2 comes from**

For |D| ≪ Δ, expand the root to second order in D/Δ:

√(Δ² + ΔD + 9D²/4) = Δ[1 + D/(2Δ) + (9/8 − 1/8)D²/Δ² + …].

Inserting this in v1 gives

v1 = Δ/3 + D/2 + D²/(2Δ) + … .

Your formula is the first-order part. It keeps the orbital mixture fixed by spin-orbit coupling, which is two-thirds p_z and one-third in-plane p. The mean shear energy of that mixture is (2/3)D − (1/3)(D/2) = D/2.

For D ≫ Δ, take 3D/2 out of the root instead:

√(Δ² + ΔD + 9D²/4) = (3D/2)[1 + 2Δ/(9D) + (2/9 − 2/81)Δ²/D² + …].

The terms linear in Δ cancel in v1, and since 2/9 − 2/81 = 16/81,

v1 = D + 4Δ²/(27D) + … .

Now the top state is nearly pure p_z and takes the full shear energy D. Strained Si is in this regime. Strained GaAs has D only about 1.5 times Δ. The weak-shear form fails there, while D + 4Δ²/(27D) already comes within about 5 meV of the full root. I use the full root throughout.

**Si/Ge**

*Ge on Si.* The strains are

e = 0.543/0.565 − 1 = −3.89 %,
p = −2(48/129)(−3.89 %) = 2.90 %,

with trace −4.89 %. The hydrostatic shift is 1.2 × (−0.0489) = −0.059 eV, and the shear energy is

D = 2(−2.6)(0.0290 + 0.0389) = −0.353 eV.

The layer is compressed, so v2 is on top: v2 = 0.100 + 0.353/2 = 0.277 eV. The two edges are

E_v(Ge) = −6.35 − 0.059 + 0.277 = −6.132 eV,
E_v(Si) = −7.03 + 0.04/3 = −7.017 eV,

and the offset is

ΔE_v = 0.885 eV = 1.42 × 10⁻¹⁹ J.

*Si on Ge.* Now Si is stretched: e = 4.05 %, p = −3.12 %, trace 4.98 %. The hydrostatic shift is 2.5 × 0.0498 = 0.124 eV, and D = 0.344 eV. The top state is v1:

v1 = −0.04/6 + 0.344/4 + ½√(0.04² + 0.04 × 0.344 + 2.25 × 0.344²) = 0.345 eV.

The linear formula gives 0.186 eV, too low by 0.160 eV. With the full root,

E_v(Si) = −7.03 + 0.124 + 0.345 ≈ −6.560 eV,
E_v(Ge) = −6.35 + 0.100 = −6.250 eV,

so that

ΔE_v = 0.310 eV = 4.97 × 10⁻²⁰ J.

That replaces your 0.47 eV. The holes are in Ge on both substrates, but the step is much smaller on Ge.

I leave out the Si/Ge conduction offset. The lowest conduction valleys of both materials are away from Γ. The valleys along ⟨100⟩ split under this (001) strain, because those along z and those in the plane are no longer equivalent. The valleys along ⟨111⟩ all make the same angle with z and only shift together. Both cases require indirect gaps and deformation potentials that are not in your list.

**InAs/GaAs: valence edge**

*InAs on GaAs.* The layer is compressed: e = −6.77 %, p = 7.34 %, trace −6.20 %. The hydrostatic shift is −0.062 eV, D = −0.451 eV and v2 = 0.352 eV. Thus

E_v(InAs) = −6.67 − 0.062 + 0.352 = −6.380 eV,
E_v(GaAs) = −6.92 + 0.34/3 = −6.807 eV,

ΔE_v = 0.427 eV = 6.84 × 10⁻²⁰ J.

*GaAs on InAs.* The layer is stretched: e = 7.26 %, p = −6.59 %, trace 7.93 %. The hydrostatic shift is 0.095 eV and D = 0.526 eV. The full root gives v1 = 0.554 eV, against 0.376 eV from the linear formula. Thus

E_v(GaAs) = −6.92 + 0.095 + 0.554 = −6.271 eV,
E_v(InAs) = −6.67 + 0.38/3 = −6.543 eV,

ΔE_v = −0.272 eV = −4.36 × 10⁻²⁰ J.

Your sign was right, but the magnitude was too small. In this model the holes move to the stretched GaAs.

**Why the substrate matters so much**

Shear raises the top valence state of the strained layer for either sign of strain. For D < 0 this is plain from v2 = Δ/3 + |D|/2. For D > 0, v1 starts at Δ/3 and has the slope

dv1/dD = ¼ + (Δ + 9D/2)/[4√(Δ² + ΔD + 9D²/4)] > 0.

In compressed Ge and InAs this rise above Δ/3 (0.177 and 0.226 eV) outweighs the hydrostatic drop (0.059 and 0.062 eV), so with these inputs straining them adds to an offset that already favours holes there. Straining Si or GaAs works against it. The contributions to ΔE_v, in the order E_av difference, hydrostatic shift, difference of the upper splittings, are:

Ge on Si: 0.680, −0.059, 0.263 eV
Si on Ge: 0.680, −0.124, −0.245 eV
InAs on GaAs: 0.250, −0.062, 0.239 eV
GaAs on InAs: 0.250, −0.095, −0.427 eV

Most of the change between substrates is in the last contribution. Without strain the offsets would be 0.680 + (0.30 − 0.04)/3 = 0.767 eV and 0.250 + (0.38 − 0.34)/3 = 0.263 eV. Stretching Si removes 0.456 eV, so the holes stay in Ge. Stretching GaAs removes 0.535 eV, so they do not stay in InAs.

**InAs/GaAs: conduction edge**

The Γ conduction state is s-like. A single s orbital has no orbital degeneracy for shear to lift, and by cubic symmetry its first-order shift depends only on the trace. Hence

E_c = E_av + Δ/3 + E_g + a_c(2e + p),

where E_g is the unstrained gap. The term Δ/3 appears because E_g is measured from the unstrained valence top.

For InAs on GaAs,

E_c(InAs) = −6.123 + (−5.1)(−0.0620) = −5.807 eV,
E_c(GaAs) = −5.287 eV.

The conduction offset is −0.52 eV, so electrons as well as holes prefer InAs. This is a type-I alignment, and the strained InAs gap is 0.572 eV.

For GaAs on InAs, E_c(GaAs) = −5.857 eV and E_c(InAs) = −6.123 eV, an offset of −0.27 eV. Electrons prefer InAs and holes prefer GaAs: a staggered, type-II alignment. The gap across the interface is

−6.123 − (−6.271) = 0.148 eV.

**How far to trust the numbers**

The third decimal is there so that you can follow the arithmetic; the model does not deserve it. To see what depends on the inputs, I changed those of the strained layer together: E_av by ±0.1 eV, a_v by ±0.5 eV and b by ±10 %. These are illustrative changes, not error bars. The valence offsets then span

Ge on Si: 0.74 to 1.03 eV
Si on Ge: 0.15 to 0.47 eV
InAs on GaAs: 0.27 to 0.58 eV
GaAs on InAs: −0.46 to −0.08 eV

The reversed sign for GaAs on InAs survives these changes. The small interface gap does not: it ranges from −0.04 to 0.34 eV. A negative value means that the GaAs valence edge lies above the InAs conduction edge, a broken-gap alignment. I would therefore rely on the direction of the hole transfer within this model more than on the existence of that gap. Even the direction is not certain: raising E_av of the InAs substrate by 0.1 eV as well would move the upper end of the last range from −0.08 to +0.02 eV.

Strains near 7 % also strain the linear theory. Using the full volume change from step 2 instead of the trace moves E_av of stretched GaAs by −6 meV, but its conduction edge by +33 meV. For compressed InAs the conduction edge moves by +26 meV. These figures take the shift proportional to V/V₀ − 1. Taking it proportional to ln(V/V₀) ≈ 2e + p − e² − p²/2 instead, as a constant dE/d ln V would imply, changes them at the same order: the GaAs conduction edge then moves by about +53 meV. They therefore indicate only the size of one second-order effect; nonlinear elasticity and strain-dependent deformation potentials are not included.

As a check on the algebra, I minimised the elastic energy numerically and diagonalised the six-state matrix directly. All four valence offsets agree with the formulas to within 10⁻⁵ eV. That tests the derivation, not the input parameters or the neglect of an extra interface dipole. Further figures are in the numerical output below.

Table of computed values

```
Inputs: a nm; C11,C12 GPa; Eav,so,av,b eV
Si 0.543 166.0 64.0 -7.03 0.04 2.5 -2.4
Ge 0.565 129.0 48.0 -6.35 0.3 1.2 -2.6
GaAs 0.565 119.0 54.0 -6.92 0.34 1.2 -1.9
InAs 0.606 83.0 45.0 -6.67 0.38 1.0 -1.6
GaAs: gap 1.52 eV, a_c -7.2 eV
InAs: gap 0.42 eV, a_c -5.1 eV
--- Ge on Si; offsets are Ge minus Si
strain e -3.89 %, p 2.90 %, trace -4.89 %
hydrostatic shift -0.059 eV, D -0.353 eV
v1 0.119 eV, v2 0.277 eV, top Jz^2 2.25 (hbar^2)
linear estimate of v1 -0.077 eV
E_v layer -6.132 eV, E_v substrate -7.017 eV
parts Eav, hydro, splitting: 0.680, -0.059, 0.263 eV
VALENCE OFFSET 0.885 eV = 1.42e-19 J
offset under varied inputs: 0.742 to 1.027 eV
finite-volume change of E_av -0.8 meV
--- Si on Ge; offsets are Ge minus Si
strain e 4.05 %, p -3.12 %, trace 4.98 %
hydrostatic shift 0.124 eV, D 0.344 eV
v1 0.345 eV, v2 -0.159 eV, top Jz^2 0.25 (hbar^2)
linear estimate of v1 0.186 eV
E_v layer -6.560 eV, E_v substrate -6.250 eV
parts Eav, hydro, splitting: 0.680, -0.124, -0.245 eV
VALENCE OFFSET 0.310 eV = 4.97e-20 J
offset under varied inputs: 0.151 to 0.470 eV
finite-volume change of E_av -2.4 meV
--- InAs on GaAs; offsets are InAs minus GaAs
strain e -6.77 %, p 7.34 %, trace -6.20 %
hydrostatic shift -0.062 eV, D -0.451 eV
v1 0.152 eV, v2 0.352 eV, top Jz^2 2.25 (hbar^2)
linear estimate of v1 -0.099 eV
E_v layer -6.380 eV, E_v substrate -6.807 eV
parts Eav, hydro, splitting: 0.250, -0.062, 0.239 eV
VALENCE OFFSET 0.427 eV = 6.84e-20 J
offset under varied inputs: 0.273 to 0.581 eV
finite-volume change of E_av -5.0 meV
Gamma E_c layer -5.807 eV, substrate -5.287 eV
CONDUCTION OFFSET -0.521 eV; layer gap 0.572 eV
lowest E_c minus highest E_v 0.572 eV
finite-volume change of E_c 25.6 meV
--- GaAs on InAs; offsets are InAs minus GaAs
strain e 7.26 %, p -6.59 %, trace 7.93 %
hydrostatic shift 0.095 eV, D 0.526 eV
v1 0.554 eV, v2 -0.150 eV, top Jz^2 0.25 (hbar^2)
linear estimate of v1 0.376 eV
E_v layer -6.271 eV, E_v substrate -6.543 eV
parts Eav, hydro, splitting: 0.250, -0.095, -0.427 eV
VALENCE OFFSET -0.272 eV = -4.36e-20 J
offset under varied inputs: -0.462 to -0.082 eV
finite-volume change of E_av -5.6 meV
Gamma E_c layer -5.857 eV, substrate -6.123 eV
CONDUCTION OFFSET -0.266 eV; layer gap 0.414 eV
lowest E_c minus highest E_v 0.148 eV
finite-volume change of E_c 33.4 meV
interface gap under varied inputs: -0.042 to 0.338 eV
```
